# Why electronic smearing can hide a vacancy's Jahn-Teller distortion: test program

```python
"""
Result under test: equal fractional filling of a degenerate vacancy level removes
the linear Jahn-Teller force. The symmetric site is a local minimum of the smeared
free energy only above a critical width; below it, it is an unstable stationary point.

Model: three dangling orbitals on a triangle, hopping -t(d), a pair repulsion and
harmonic tethers to the host. Levels: a1 (low) and a doublet e; three electrons.
Q = normalized deformation (nm), V = linear coupling (eV/nm), K = stiffness
(eV/nm^2), E_JT = V^2/(2K), width = smearing width (eV), A = E - TS (eV).
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc, expit, xlogy

SIDE = 0.246        # nm, symmetric neighbour separation
HOP = 1.0           # eV, hopping at that separation
DECAY = 0.05        # nm, hopping decay length
TETHER = 1600.0     # eV/nm^2, host stiffness per atom
MASS_U = 12.011     # carbon mass in atomic mass units
PAIRS = ((0, 1), (0, 2), (1, 2))
POLARIZED = (2.0, 1.0)      # electrons in the two spin channels
UNPOLARIZED = (1.5, 1.5)

angles = np.deg2rad([210.0, 330.0, 90.0])
SITES = SIDE / np.sqrt(3) * np.column_stack((np.cos(angles), np.sin(angles)))
x, y = SITES.T
MODE1 = np.column_stack((-x, y)) / SIDE     # shortens pair 0-1
MODE2 = np.column_stack((y, x)) / SIDE
BREATHE = SITES / SIDE

# Derived quantities of the linear model
V = HOP / DECAY
K = TETHER + HOP / DECAY**2
E_JT = V**2 / (2 * K)
Q0 = V / K


def occupy(levels, electrons, width, kind="fermi"):
    """Occupations and the entropy term -TS at fixed electron number."""
    def filling(mu):
        z = (levels - mu) / width
        return expit(-z) if kind == "fermi" else 0.5 * erfc(z)

    mu = brentq(lambda m: filling(m).sum() - electrons,
                levels.min() - 40 * width, levels.max() + 40 * width,
                xtol=1e-14, rtol=1e-14)
    f = filling(mu)
    z = (levels - mu) / width
    if kind == "fermi":
        hole = expit(z)
        minus_ts = width * np.sum(xlogy(f, f) + xlogy(hole, hole))
    else:
        minus_ts = -width / (2 * np.sqrt(np.pi)) * np.sum(np.exp(-z**2))
    return f, minus_ts


def hamiltonian(pos):
    h = np.zeros((3, 3))
    for i, j in PAIRS:
        d = np.linalg.norm(pos[i] - pos[j])
        h[i, j] = h[j, i] = -HOP * np.exp(-(d - SIDE) / DECAY)
    return h


def gradient_from_density(pos, rho):
    """Energy gradient at fixed orbital occupations (rho summed over spin)."""
    grad = TETHER * (pos - SITES)
    for i, j in PAIRS:
        bond = pos[i] - pos[j]
        d = np.linalg.norm(bond)
        decay = np.exp(-(d - SIDE) / DECAY)
        slope = HOP / DECAY * (2 * rho[i, j] * decay - decay**2)
        grad[i] += slope * bond / d
        grad[j] -= slope * bond / d
    return grad


def evaluate(pos, width, spins=POLARIZED, kind="fermi"):
    """Free energy A, internal energy E, and gradient of A."""
    energy = 0.5 * TETHER * np.sum((pos - SITES)**2)
    for i, j in PAIRS:
        d = np.linalg.norm(pos[i] - pos[j])
        energy += 0.5 * HOP * np.exp(-2 * (d - SIDE) / DECAY)
    levels, vectors = np.linalg.eigh(hamiltonian(pos))
    rho, entropy = np.zeros((3, 3)), 0.0
    for electrons in spins:
        f, minus_ts = occupy(levels, electrons, width, kind)
        energy += f @ levels
        entropy += minus_ts
        rho += (vectors * f) @ vectors.T
    return energy + entropy, energy, gradient_from_density(pos, rho)


def deformation(vector):
    """Components of a displacement or gradient on the two JT modes."""
    return np.array([np.sum(vector * MODE1), np.sum(vector * MODE2)])


def relax(start, width, spins=POLARIZED, force_tol=1e-3):
    """Steepest descent on all six in-plane coordinates."""
    pos = start.copy()
    for step in range(5000):
        grad = evaluate(pos, width, spins)[2]
        if np.abs(grad).max() < force_tol:
            return pos, step
        pos = pos - grad / 4000.0
    raise AssertionError("relaxation did not converge")


def amplitude(pos):
    return np.linalg.norm(deformation(pos - SITES))


def curvature(width, spins=POLARIZED, kind="fermi", h=5e-5):
    a = [evaluate(SITES + q * MODE1, width, spins, kind)[0] for q in (-h, 0, h)]
    return (a[0] - 2 * a[1] + a[2]) / h**2


# Gradient routine against finite differences of the free energy
rng = np.random.default_rng(4)
trial = SITES + 0.004 * rng.standard_normal((3, 2))
analytic = evaluate(trial, 0.05)[2]
for i in range(3):
    for c in range(2):
        shift = np.zeros((3, 2))
        shift[i, c] = 1e-5
        slope = (evaluate(trial + shift, 0.05)[0]
                 - evaluate(trial - shift, 0.05)[0]) / 2e-5
        assert abs(slope - analytic[i, c]) < 2e-3

# Coupling matrices inside the doublet, from differentiated Hamiltonians
a1 = np.ones(3) / np.sqrt(3)
e1 = np.array([1, -1, 0]) / np.sqrt(2)
e2 = np.array([1, 1, -2]) / np.sqrt(6)
doublet = np.column_stack((e1, e2))
for mode in (MODE1, MODE2):
    dh = (hamiltonian(SITES + 1e-6 * mode)
          - hamiltonian(SITES - 1e-6 * mode)) / 2e-6
    block = doublet.T @ dh @ doublet
    assert abs(np.trace(block)) < 1e-5
    assert np.allclose(np.linalg.eigvalsh(block), [-V, V], atol=1e-4)


# Force for chosen occupations of a rotated pair of partners
def jt_force(theta, f_first, f_second):
    p = np.cos(theta) * e1 + np.sin(theta) * e2
    q = -np.sin(theta) * e1 + np.cos(theta) * e2
    rho = (2 * np.outer(a1, a1) + f_first * np.outer(p, p)
           + f_second * np.outer(q, q))
    return np.linalg.norm(deformation(gradient_from_density(SITES, rho)))


for theta in (0.0, 0.4, 1.1, 2.3):
    assert abs(jt_force(theta, 1, 0) - V) < 1e-8
    assert abs(jt_force(theta, 0.7, 0.3) - 0.4 * V) < 1e-8
    assert jt_force(theta, 0.5, 0.5) < 1e-8

# Smeared force has no JT component, also on a breathed triangle
for kind in ("fermi", "gauss"):
    for width in (0.025, 0.05, 0.15):
        for s in (0.0, 0.005):
            g = evaluate(SITES + s * BREATHE, width, POLARIZED, kind)[2]
            assert np.linalg.norm(deformation(g)) < 1e-7

# Curvature and critical widths of the full model against the formulas
curv_low, curv_high = curvature(0.05), curvature(0.15)
assert abs(curv_low - (K - V**2 / (2 * 0.05))) < 3
assert abs(curv_high - (K - V**2 / (2 * 0.15))) < 3
critical = {}
for name, spins, kind, low, high, formula in (
        ("Fermi, polarized", POLARIZED, "fermi", 0.06, 0.2, E_JT),
        ("Fermi, unpolarized", UNPOLARIZED, "fermi", 0.1, 0.25, 1.5 * E_JT),
        ("Gaussian, polarized", POLARIZED, "gauss", 0.12, 0.4,
         4 * E_JT / np.sqrt(np.pi))):
    found = brentq(lambda w: curvature(w, spins, kind), low, high, xtol=1e-7)
    assert abs(found / formula - 1) < 5e-3
    critical[name] = (found, formula)


# Self-consistent distortion law against direct minimization of the linear model
def order(width):
    if width >= E_JT:
        return 0.0
    return brentq(lambda m: np.tanh(m * E_JT / width) - m, 1e-3, 1.0)


def linear_free_energy(q, width):
    levels = np.linalg.eigvalsh(np.diag([-V * q, V * q]))
    f, minus_ts = occupy(levels, 1.0, width)
    return 0.5 * K * q**2 + f @ levels + minus_ts


for width in (0.025, 0.05, 0.08):
    best = minimize_scalar(linear_free_energy, bounds=(0.001, 0.02),
                           args=(width,), method="bounded",
                           options={"xatol": 1e-10})
    assert abs(best.x - order(width) * Q0) < 1e-6

# Relaxations from a symmetric start: trapped on both sides of the threshold
symmetric_runs = []
for width in (0.05, 0.15):
    pos, steps = relax(SITES + 0.005 * BREATHE, width)
    assert steps > 0 and amplitude(pos) < 1e-9
    symmetric_runs.append((width, steps, amplitude(pos)))

# A small kick separates the unstable point from the true minimum
kick = 0.0002
kicked_low = amplitude(relax(SITES + kick * MODE1, 0.05)[0])
kicked_high = amplitude(relax(SITES + kick * MODE1, 0.15)[0])
assert kicked_low > 0.003 and kicked_high < 1e-5

# Relaxations from a fully distorted start
scan = []
for width in (0.025, 0.05, 0.08, 0.12, 0.15):
    q = amplitude(relax(SITES + Q0 * MODE1, width)[0])
    predicted = order(width) * Q0
    if width < E_JT:
        assert abs(q / predicted - 1) < 0.3
    else:
        assert q < 1e-5
    scan.append((width, q, predicted))
unpol_low = amplitude(relax(SITES + Q0 * MODE1, 0.12, UNPOLARIZED)[0])
unpol_high = amplitude(relax(SITES + Q0 * MODE1, 0.18, UNPOLARIZED)[0])
assert unpol_low > 0.002 and unpol_high < 1e-5

# Nearly integer occupation: the short-pair minimum gives the energy missed by the
# symmetric solution; the long-pair geometry is a saddle point held by mirror symmetry
cold = 0.01
short = relax(SITES + Q0 * MODE1, cold)[0]
long = relax(SITES - Q0 * MODE1, cold)[0]
e_sym = evaluate(SITES, cold)[1]
gain_short = e_sym - evaluate(short, cold)[1]
gain_long = e_sym - evaluate(long, cold)[1]
assert abs(gain_short / E_JT - 1) < 0.25
assert abs(gain_long / E_JT - 1) < 0.25

# Entropy at the symmetric site and the usual zero-width estimate
a_hot, e_hot, _ = evaluate(SITES, 0.15)
assert abs((a_hot - e_hot) + 2 * 0.15 * np.log(2)) < 1e-3
zero_width_shift = 0.5 * (a_hot + e_hot) - e_sym


# Orbital polarization -J m^2/2, iterated to self-consistency
def polarization(width, coupling, clamped):
    m = 1e-3
    for _ in range(500):
        q = 0.0 if clamped else V * m / K
        shift = V * q + coupling * m
        f, _ = occupy(np.array([-shift, shift]), 1.0, width)
        m = f[0] - f[1]
    return m


J = 0.1
for clamped, limit in ((False, E_JT + J / 2), (True, J / 2)):
    assert polarization(0.9 * limit, J, clamped) > 0.1
    assert abs(polarization(1.1 * limit, J, clamped)) < 1e-6

# Quantum motion of the nuclei, and the Fermi-smearing law at a width of kT for 300 K
# (one electron at a real temperature follows m = tanh(VQ/kT) instead)
mass = MASS_U * const.atomic_mass
stiffness_si = K * const.e / 1e-18
quantum = const.hbar * np.sqrt(stiffness_si / mass) / const.e
rotation = const.hbar**2 / (2 * mass * (Q0 * 1e-9)**2) / const.e
kb = const.k / const.e
room = 300 * kb


def pair_lengths(pos):
    return [np.linalg.norm(pos[i] - pos[j]) for i, j in PAIRS]


print(f"Neighbour separation: {SIDE:.3f} nm")
print(f"Hopping: {HOP:.2f} eV; decay length: {DECAY:.3f} nm")
print(f"Host stiffness k: {TETHER:.0f} eV/nm^2")
print(f"Linear coupling V: {V:.1f} eV/nm")
print(f"Effective stiffness K: {K:.0f} eV/nm^2")
print(f"Linear-model E_JT: {E_JT:.4f} eV; Q0: {Q0:.4f} nm")
print(f"JT force, filling 1/0: {jt_force(0.4, 1, 0):.3f} eV/nm")
print(f"JT force, filling 0.7/0.3: {jt_force(0.4, 0.7, 0.3):.3f} eV/nm")
print(f"JT force, filling 0.5/0.5: {jt_force(0.4, 0.5, 0.5):.1e} eV/nm")
print(f"Curvature at width 0.05 eV: {curv_low:.1f} eV/nm^2")
print(f"Curvature at width 0.15 eV: {curv_high:.1f} eV/nm^2")
for name, (found, formula) in critical.items():
    print(f"Critical width, {name}: full {found:.4f}, formula {formula:.4f} eV")
print(f"Critical Fermi width divided by k_B: {E_JT / kb:.0f} K")
for width, steps, q in symmetric_runs:
    print(f"Symmetric start, {width:.2f} eV: {steps} steps, Q = {q:.1e} nm")
print(f"Kick size: {kick:.4f} nm")
print(f"After kick, width 0.05 eV: Q = {kicked_low:.5f} nm")
print(f"After kick, width 0.15 eV: Q = {kicked_high:.1e} nm")
for width, q, predicted in scan:
    print(f"Distorted start, {width:.3f} eV: full Q {q:.5f}, "
          f"linear {predicted:.5f} nm")
print(f"Unpolarized, width 0.12 eV: Q = {unpol_low:.5f} nm")
print(f"Unpolarized, width 0.18 eV: Q = {unpol_high:.1e} nm")
print(f"Width for near-integer filling: {cold:.3f} eV")
for label, pos, gain in (("one short pair", short, gain_short),
                         ("one long pair", long, gain_long)):
    d = pair_lengths(pos)
    print(f"Full model, {label}: {d[0]:.4f}, {d[1]:.4f}, {d[2]:.4f} nm")
    print(f"  energy below symmetric site: {gain:.4f} eV")
print(f"Gain(short) minus gain(long): {gain_short - gain_long:.4f} eV")
print(f"Symmetric -TS at width 0.15 eV: {a_hot - e_hot:.4f} eV")
print(f"(E+A)/2 minus symmetric E, 0.15 eV: {zero_width_shift:.4f} eV")
print(f"Trial orbital-polarization J: {J:.3f} eV")
print(f"Threshold with J, mobile nuclei: {E_JT + J / 2:.4f} eV")
print(f"Threshold with J, clamped nuclei: {J / 2:.4f} eV")
print(f"Carbon mass: {MASS_U:.3f} u")
print(f"Vibrational quantum: {quantum:.4f} eV")
print(f"Pseudorotation quantum scale: {rotation:.4f} eV")
print(f"kT at 300 K: {room:.4f} eV; Fermi-smeared m at this width: {order(room):.4f}")
print("finished without a failed check")
```

Output:

```
Neighbour separation: 0.246 nm
Hopping: 1.00 eV; decay length: 0.050 nm
Host stiffness k: 1600 eV/nm^2
Linear coupling V: 20.0 eV/nm
Effective stiffness K: 2000 eV/nm^2
Linear-model E_JT: 0.1000 eV; Q0: 0.0100 nm
JT force, filling 1/0: 20.000 eV/nm
JT force, filling 0.7/0.3: 8.000 eV/nm
JT force, filling 0.5/0.5: 1.3e-14 eV/nm
Curvature at width 0.05 eV: -1999.9 eV/nm^2
Curvature at width 0.15 eV: 666.5 eV/nm^2
Critical width, Fermi, polarized: full 0.1000, formula 0.1000 eV
Critical width, Fermi, unpolarized: full 0.1500, formula 0.1500 eV
Critical width, Gaussian, polarized: full 0.2257, formula 0.2257 eV
Critical Fermi width divided by k_B: 1160 K
Symmetric start, 0.05 eV: 8 steps, Q = 1.6e-15 nm
Symmetric start, 0.15 eV: 8 steps, Q = 6.4e-17 nm
Kick size: 0.0002 nm
After kick, width 0.05 eV: Q = 0.01033 nm
After kick, width 0.15 eV: Q = 2.5e-06 nm
Distorted start, 0.025 eV: full Q 0.01060, linear 0.00999 nm
Distorted start, 0.050 eV: full Q 0.01033, linear 0.00958 nm
Distorted start, 0.080 eV: full Q 0.00841, linear 0.00710 nm
Distorted start, 0.120 eV: full Q 0.00000, linear 0.00000 nm
Distorted start, 0.150 eV: full Q 0.00000, linear 0.00000 nm
Unpolarized, width 0.12 eV: Q = 0.00906 nm
Unpolarized, width 0.18 eV: Q = 5.0e-06 nm
Width for near-integer filling: 0.010 eV
Full model, one short pair: 0.2345, 0.2506, 0.2506 nm
  energy below symmetric site: 0.1083 eV
Full model, one long pair: 0.2546, 0.2406, 0.2406 nm
  energy below symmetric site: 0.0944 eV
Gain(short) minus gain(long): 0.0139 eV
Symmetric -TS at width 0.15 eV: -0.2082 eV
(E+A)/2 minus symmetric E, 0.15 eV: -0.1039 eV
Trial orbital-polarization J: 0.100 eV
Threshold with J, mobile nuclei: 0.1500 eV
Threshold with J, clamped nuclei: 0.0500 eV
Carbon mass: 12.011 u
Vibrational quantum: 0.0834 eV
Pseudorotation quantum scale: 0.0174 eV
kT at 300 K: 0.0259 eV; Fermi-smeared m at this width: 0.9991
finished without a failed check
```
